# Appendix. Orientational average of multipole interactions: a model acetylene pair at 400 K

## A.1 Problem

A gas at $T$ = 400 K consists of identical molecules that model acetylene, C₂H₂. Each molecule is assumed to be rigid, non-polarizable, neutral, axially symmetric and centrosymmetric. It is represented by a point quadrupole $\Theta$ and a point hexadecapole $\Phi$ at the centre of a hard sphere of diameter $\sigma$, and all its other moments are set to zero. The interaction of two molecules whose centres are a distance $r$ apart is infinite for $r<\sigma$ and electrostatic for $r\ge\sigma$. Positions and orientations obey classical statistics. The three molecular parameters are assumed, so the numerical results are those of the model.

| Quantity | Symbol | Value | Status |
|---|---|---|---|
| Temperature | $T$ | 400 K | given |
| Reference separation | $r_0$ | 0.6 nm | given |
| Larger separation | $r_1$ | 0.8 nm | given |
| Quadrupole moment | $\Theta$ | 2.0 × 10⁻³⁹ C m² | assumed |
| Hexadecapole moment | $\Phi$ | 5.0 × 10⁻⁵⁹ C m⁴ | assumed |
| Hard-sphere diameter | $\sigma$ | 0.5 nm | assumed |

**Conventions.** The moments of an axial charge distribution follow Buckingham's convention,

$$
Q_l=\sum_i q_i\,a_i^{\,l}\,P_l(\cos\gamma_i). \tag{A1}
$$

Here $q_i$ is a charge at position $\mathbf a_i$ from the molecular centre, $\gamma_i$ is the angle between $\mathbf a_i$ and the molecular axis, and $P_l$ is a Legendre polynomial. Thus $Q_0$ is the charge, $Q_1=\mu$ the dipole moment, $Q_2=\Theta$ and $Q_4=\Phi$. The formulas contain $\kappa=1/(4\pi\varepsilon_0)$ and hold in SI units; putting $\kappa=1$ gives their Gaussian form. Expressed in debye and ångström, the assumed moments are $\Theta$ = 6.00 D Å and $\Phi$ = 15.0 D Å³.

The symbol $\langle\cdots\rangle_0$ denotes the unweighted average in which the unit vectors $\mathbf u_1$ and $\mathbf u_2$ along the two molecular axes are independent and uniformly distributed over the sphere. With $\beta=1/(k_BT)$ and the pair energy $U$, the angle-averaged potential $w(r)$ is the orientational free energy defined by

$$
Z(r)=\langle e^{-\beta U}\rangle_0,\qquad w(r)=-k_BT\ln Z(r). \tag{A2}
$$

**Tasks.**

(a) Derive $\langle U^2\rangle_0$ for two axial molecules with moments of arbitrary rank, and show that products of different multipole terms average to zero.

(b) Obtain $w$ to second order in $U$, and tabulate its coefficients.

(c) Evaluate this potential for the model pair at $r_0$, rank by rank, together with the mean energy and the orientational entropy.

(d) For $\Phi=0$, bound the error of the second-order potential at $\sigma$, $r_0$ and $r_1$.

(e) Calculate the electrostatic contribution to the second virial coefficient to second order, and bound its error for $\Phi=0$.

## A.2 Solution (a): the mean square energy

### Two-centre expansion

Place molecule 1 at the origin and molecule 2 at $r\hat{\mathbf z}$. A charge at $\mathbf a$ in the first molecule and a charge at $\mathbf b$ from the centre of the second are separated by $r\hat{\mathbf z}+\mathbf b-\mathbf a$. Suppose that $a+b<r$ for every such pair, a condition that point multipoles satisfy at any $r>0$.

For a vector $\mathbf v$ define the linear function

$$
t(\mathbf v)=v_z+i\,(v_x\cos\psi+v_y\sin\psi),
$$

which obeys $|t(\mathbf v)|\le v$. Two standard identities involve this function. The first is Laplace's integral for the inverse distance, valid for $v_z>0$:

$$
\frac1v=\frac1{2\pi}\int_0^{2\pi}\frac{d\psi}{t(\mathbf v)}. \tag{A3}
$$

The second is the generating function of the solid harmonics,

$$
t(\mathbf v)^l=v^l\sum_{m=-l}^{l}\frac{(-i)^m\,l!}{\sqrt{(l+m)!\,(l-m)!}}\;C_{lm}(\hat{\mathbf v})\,e^{-im\psi}, \tag{A4}
$$

where $C_{lm}=\sqrt{4\pi/(2l+1)}\;Y_{lm}$ and the spherical harmonics $Y_{lm}$ carry the Condon–Shortley phase.

Since $t$ is linear, $t(r\hat{\mathbf z}+\mathbf b-\mathbf a)=r+t(\mathbf b)-t(\mathbf a)$. The geometric series and the binomial theorem give, with $L=l_1+l_2$,

$$
\frac1{r+t(\mathbf b)-t(\mathbf a)}=\sum_{l_1,l_2\ge0}(-1)^{l_2}\,\frac{L!}{l_1!\,l_2!}\,\frac{t(\mathbf a)^{l_1}\,t(\mathbf b)^{l_2}}{r^{L+1}}.
$$

For $a+b<r$ this series converges absolutely and uniformly in $\psi$, so it can be integrated term by term in Eq. (A3). Insert Eq. (A4) for both powers. The integral over $\psi$ pairs the index $m$ of the first factor with $-m$ of the second, the phases $(-i)^m$ and $(-i)^{-m}$ cancel, and so do the factorials $l_1!$ and $l_2!$. The result is

$$
\frac1{|r\hat{\mathbf z}+\mathbf b-\mathbf a|}=\sum_{l_1,l_2}\frac{(-1)^{l_2}a^{l_1}b^{l_2}}{r^{L+1}}\sum_m A_m\,C_{l_1m}(\hat{\mathbf a})\,C_{l_2,-m}(\hat{\mathbf b}), \tag{A5}
$$

where $|m|\le\min(l_1,l_2)$ and

$$
A_m=\frac{L!}{\sqrt{(l_1+m)!\,(l_1-m)!\,(l_2+m)!\,(l_2-m)!}}. \tag{A6}
$$

By the addition theorem of spherical harmonics, the mean of $C_{lm}(\hat{\mathbf a})$ over a rotation of $\hat{\mathbf a}$ about an axis $\mathbf u$ is $P_l(\cos\gamma)\,C_{lm}(\mathbf u)$. An axial distribution is unchanged by this rotation, so Eq. (A1) gives

$$
\sum_i q_i\,a_i^{\,l}\,C_{lm}(\hat{\mathbf a}_i)=Q_l\,C_{lm}(\mathbf u).
$$

Multiply Eq. (A5) by $\kappa$ and by the two charges, and sum over both molecules. With a prime marking the moments of molecule 2, the energy becomes

$$
U=\sum_{l_1,l_2}U_{l_1l_2},\qquad U_{l_1l_2}=\frac{\kappa\,Q_{l_1}Q'_{l_2}}{r^{L+1}}\,f_{l_1l_2}, \tag{A7}
$$

with the real, dimensionless angular functions

$$
f_{l_1l_2}=(-1)^{l_2}\sum_m A_m\,C_{l_1m}(\mathbf u_1)\,C_{l_2,-m}(\mathbf u_2). \tag{A8}
$$

### Averaging over the two axes

For each axis the harmonics obey the orthogonality relation

$$
\langle C_{lm}\,C^*_{l'm'}\rangle_0=\frac{\delta_{ll'}\,\delta_{mm'}}{2l+1}.
$$

In a product of two functions (A8), one factor can be replaced by its complex conjugate because it is real. The average then separates into one factor for each molecule:

$$
\langle f_{l_1l_2}\,f_{l_1'l_2'}\rangle_0=\frac{\delta_{l_1l_1'}\,\delta_{l_2l_2'}}{(2l_1+1)(2l_2+1)}\sum_m A_m^2. \tag{A9}
$$

A cross term therefore vanishes whenever the ranks differ on either molecule. This includes terms that have the same power of $r$, such as $U_{24}$ and $U_{42}$. Since $f_{00}=1$, Eq. (A9) also shows that $\langle U_{l_1l_2}\rangle_0=0$ for $(l_1,l_2)\ne(0,0)$.

To do the remaining sum, group the factorials of Eq. (A6) into two binomial coefficients. Vandermonde's identity then gives

$$
\sum_m A_m^2=\sum_m\binom{L}{l_1+m}\binom{L}{l_1-m}=\binom{2L}{2l_1}=\frac{(2L)!}{(2l_1)!\,(2l_2)!}.
$$

The factors $2l_1+1$ and $2l_2+1$ of Eq. (A9) join the factorials in the denominator, and the mean square energy is

$$
\langle U^2\rangle_0=\sum_{l_1,l_2}\langle U_{l_1l_2}^2\rangle_0,\qquad
\langle U_{l_1l_2}^2\rangle_0=\frac{(2l_1+2l_2)!}{(2l_1+1)!\,(2l_2+1)!}\;\frac{\kappa^2\,Q_{l_1}^2\,Q_{l_2}'^{\,2}}{r^{2(l_1+l_2+1)}}. \tag{A10}
$$

The premises of Eq. (A10) are rigid axial charge distributions, $a+b<r$, and independent, uniformly distributed axes.

## A.3 Solution (b): the angle-averaged potential

The charge–charge term $U_{00}$ does not depend on orientation and factors out of $Z$. The rest, $V=U-U_{00}$, has zero mean, so that

$$
Z=e^{-\beta U_{00}}\left[1+\tfrac12\beta^2\langle V^2\rangle_0-\tfrac16\beta^3\langle V^3\rangle_0+\cdots\right].
$$

Taking the logarithm in Eq. (A2) gives, at fixed $r$,

$$
w=U_{00}-\frac{\langle V^2\rangle_0}{2k_BT}+\frac{\langle V^3\rangle_0}{6(k_BT)^2}+O(\beta^3). \tag{A11}
$$

Call the term of second order in the interaction $w^{(2)}$. By Eq. (A10) it is a sum of separate contributions from the ordered pairs of ranks other than $(0,0)$:

$$
w^{(2)}=\sum_{(l_1,l_2)\ne(0,0)}w_{l_1l_2},\qquad
w_{l_1l_2}=-c_{l_1l_2}\,\frac{\kappa^2\,Q_{l_1}^2\,Q_{l_2}'^{\,2}}{k_BT\;r^{2(l_1+l_2+1)}}, \tag{A12}
$$

$$
c_{l_1l_2}=\frac{(2l_1+2l_2)!}{2\,(2l_1+1)!\,(2l_2+1)!}. \tag{A13}
$$

| Interaction | $(l_1,l_2)$ | $c_{l_1l_2}$ | Distance dependence |
|---|---|---|---|
| Charge–dipole | (0, 1) | $1/6$ | $r^{-4}$ |
| Charge–quadrupole | (0, 2) | $1/10$ | $r^{-6}$ |
| Dipole–dipole | (1, 1) | $1/3$ | $r^{-6}$ |
| Dipole–quadrupole | (1, 2) | $1/2$ | $r^{-8}$ |
| Quadrupole–quadrupole | (2, 2) | $7/5$ | $r^{-10}$ |
| Quadrupole–hexadecapole | (2, 4) | $11/2$ | $r^{-14}$ |
| Hexadecapole–hexadecapole | (4, 4) | $715/9$ | $r^{-18}$ |

Each nonzero contribution is attractive, whatever the signs of the moments. For unequal ranks, $(l_1,l_2)$ and $(l_2,l_1)$ are distinct terms of the sum; for identical molecules they are equal, and the entry counts twice.

The Boltzmann-weighted mean energy follows from Eq. (A2) as $\bar U=\langle Ue^{-\beta U}\rangle_0/Z=\partial(\beta w)/\partial\beta$, and the orientational entropy is $S=(\bar U-w)/T$. Because $\beta w^{(2)}$ is proportional to $\beta^2$, the second-order parts are

$$
\bar U^{(2)}=2w^{(2)},\qquad S^{(2)}=\frac{w^{(2)}}{T}. \tag{A14}
$$

The coefficients of the mean energy are thus twice those in the table. The entropy is negative, and its contribution $-TS^{(2)}$ to the free energy cancels half of the energy gained.

## A.4 Solution (c): the model pair at the reference separation

The model molecules are neutral, so $U_{00}=0$ and $V=U$. The contributing pairs of ranks are (2, 2), (2, 4), (4, 2) and (4, 4), and Eq. (A12) becomes

$$
w^{(2)}=-\frac{\kappa^2}{k_BT}\left[\frac75\,\frac{\Theta^4}{r^{10}}+11\,\frac{\Theta^2\Phi^2}{r^{14}}+\frac{715}{9}\,\frac{\Phi^4}{r^{18}}\right]. \tag{A15}
$$

A term in $r^{-12}$ would come from the products $U_{22}U_{24}$ and $U_{22}U_{42}$, and a term in $r^{-16}$ from $U_{44}U_{24}$ and $U_{44}U_{42}$. Both are absent by Eq. (A9).

Introduce an energy scale and two dimensionless ratios,

$$
\epsilon=\frac{\kappa\Theta^2}{r^5},\qquad \lambda=\frac{\epsilon}{k_BT},\qquad \eta=\frac{\Phi}{\Theta r^2}.
$$

In these variables

$$
w^{(2)}=-k_BT\,\lambda^2\left[\frac75+11\,\eta^2+\frac{715}{9}\,\eta^4\right]. \tag{A16}
$$

At $T$ = 400 K the thermal energy is $k_BT$ = 5.523 × 10⁻²¹ J. With $\kappa$ = 8.988 × 10⁹ J m C⁻² and $r_0$ = 6.0 × 10⁻¹⁰ m, the three quantities are

$\epsilon$ = (8.988 × 10⁹ J m C⁻²) × (2.0 × 10⁻³⁹ C m²)² / (6.0 × 10⁻¹⁰ m)⁵ = 4.623 × 10⁻²² J,

$\lambda$ = (4.623 × 10⁻²² J) / (5.523 × 10⁻²¹ J) = 0.08371,

$\eta$ = (5.0 × 10⁻⁵⁹ C m⁴) / [(2.0 × 10⁻³⁹ C m²) × (6.0 × 10⁻¹⁰ m)²] = 0.0694.

The quadrupole–quadrupole contribution is therefore

$w_{22}=-\tfrac75\lambda^2k_BT$ = −(7/5) × (0.08371)² × (5.523 × 10⁻²¹ J) = −5.42 × 10⁻²³ J.

The other contributions follow from the remaining terms of Eq. (A16). Multiplication by the Avogadro constant $N_A$ gives the values per mole of pairs.

| Contribution | Per pair (J) | Per mole of pairs (J/mol) | Share of $w^{(2)}$ (%) |
|---|---|---|---|
| $w_{22}$ | −5.42 × 10⁻²³ | −32.6 | 96.2 |
| $w_{24}+w_{42}$ | −2.05 × 10⁻²⁴ | −1.24 | 3.65 |
| $w_{44}$ | −7.15 × 10⁻²⁶ | −0.0431 | 0.127 |

Their sum is

$w^{(2)}(r_0)$ = **−5.63 × 10⁻²³ J** per pair, or **−33.9 J/mol**.

Equation (A14) gives a mean energy $N_A\bar U^{(2)}$ = −67.8 J/mol and an orientational entropy $N_AS^{(2)}$ = −0.0848 J/(mol K). The root-mean-square energy over unweighted orientations is $\langle U^2\rangle_0^{1/2}=(-2k_BT\,w^{(2)})^{1/2}$ = 7.89 × 10⁻²² J, which is 0.143 times $k_BT$.

## A.5 Solution (d): error of the second-order potential

Set $\Phi=0$, so that $\beta U=\lambda f$ with $f\equiv f_{22}$ and $\lambda>0$. Taylor's theorem bounds $Z$ in terms of the first four moments of $f$ and its minimum value.

### The angular function and its minimum

Let $\theta_j$ and $\phi_j$ be the polar and azimuthal angles of $\mathbf u_j$, and write $x_j=\cos\theta_j$, $s_j=\sin\theta_j$ and $\phi=\phi_1-\phi_2$. For $l_1=l_2=2$, Eq. (A6) gives $A_0=6$, $A_{\pm1}=4$ and $A_{\pm2}=1$. The harmonics of rank 2 are

$$
C_{20}=P_2(x_j),\qquad C_{2,\pm1}=\mp\sqrt{\tfrac32}\;x_js_j\,e^{\pm i\phi_j},\qquad C_{2,\pm2}=\sqrt{\tfrac38}\;s_j^2\,e^{\pm2i\phi_j}.
$$

Equation (A8) then reads

$$
f=g_0+g_1\cos\phi+g_2\cos2\phi, \tag{A17}
$$

$$
g_0=6P_2(x_1)P_2(x_2),\qquad g_1=-12\,x_1s_1\,x_2s_2,\qquad g_2=\tfrac34\,s_1^2s_2^2.
$$

Using $s_j^2=1-x_j^2$ and completing a square gives

$$
f+3=(3x_1x_2-2s_1s_2\cos\phi)^2+\tfrac54\,s_1^2s_2^2\,(3-2\cos^2\phi). \tag{A18}
$$

Both terms on the right are non-negative, so $f\ge-3$. The minimum is reached in the T-shaped arrangement $x_1=1$, $x_2=0$. At $r_0$ its energy is $-3\epsilon$ = −835 J/mol, which is 25.6 times the angle-averaged value $w_{22}$.

### Moments

Expand the powers of Eq. (A17) and average first over $\phi$. Terms with an odd power of $\cos\phi$ vanish, as do odd powers of $\cos2\phi$ standing alone. The square of either cosine averages to $1/2$ and its fourth power to $3/8$. The products $\cos^2\phi\cos2\phi$ and $\cos^2\phi\cos^22\phi$ both average to $1/4$.

Each surviving term is a function of $x_1$ times the same function of $x_2$. These functions are even, and each $x_j$ is uniform on $[-1,1]$, so

$$
\langle g_0^{\,i}\,g_1^{\,2j}\,g_2^{\,k}\rangle_0=6^i\,12^{2j}\left(\tfrac34\right)^kI_{ijk}^2,\qquad
I_{ijk}=\int_0^1P_2(x)^i\,x^{2j}\,(1-x^2)^{j+k}\,dx,
$$

where $i$, $j$ and $k$ now denote non-negative integer exponents. The table lists all the terms for the second, third and fourth powers.

| $n$ | Term in the $\phi$ average of $f^n$ | $I_{ijk}$ | Contribution to $\langle f^n\rangle_0$ |
|---|---|---|---|
| 2 | $g_0^2$ | $1/5$ | 1.4400 |
| 2 | $\tfrac12g_1^2$ | $2/15$ | 1.2800 |
| 2 | $\tfrac12g_2^2$ | $8/15$ | 0.0800 |
| 3 | $g_0^3$ | $2/35$ | 0.7053 |
| 3 | $\tfrac32g_0g_1^2$ | $2/105$ | 0.4702 |
| 3 | $\tfrac32g_0g_2^2$ | $-16/105$ | 0.1176 |
| 3 | $\tfrac34g_1^2g_2$ | $8/105$ | 0.4702 |
| 4 | $g_0^4$ | $3/35$ | 9.5216 |
| 4 | $3g_0^2g_1^2$ | $2/105$ | 5.6424 |
| 4 | $3g_0^2g_2^2$ | $8/105$ | 0.3527 |
| 4 | $3g_0g_1^2g_2$ | $0$ | 0 |
| 4 | $\tfrac38g_1^4$ | $8/315$ | 5.0155 |
| 4 | $\tfrac32g_1^2g_2^2$ | $16/315$ | 0.3135 |
| 4 | $\tfrac38g_2^4$ | $128/315$ | 0.0196 |

Adding the contributions as fractions gives

$$
\langle f^2\rangle_0=\frac{14}{5},\qquad \langle f^3\rangle_0=\frac{432}{245},\qquad \langle f^4\rangle_0=\frac{5112}{245}. \tag{A19}
$$

The first value agrees with Eq. (A10). The second, inserted in Eq. (A11), gives

$$
\beta w=-\frac75\,\lambda^2+\frac{72}{245}\,\lambda^3+O(\lambda^4),
$$

so the third-order term is repulsive and falls off as $r^{-15}$.

### Bounds

Taylor's theorem with the Lagrange remainder states that

$$
e^{-z}=1-z+\tfrac12z^2-\tfrac16z^3+\tfrac1{24}z^4e^{-\xi},
$$

with $\xi$ between 0 and $z$. For $z=\lambda f\ge-3\lambda$, the last factor obeys $0<e^{-\xi}\le e^{3\lambda}$. Averaging with $\langle f\rangle_0=0$ and Eq. (A19) gives, for every $\lambda>0$,

$$
Z_-\le Z\le Z_+,\qquad Z_-=1+\frac75\lambda^2-\frac{72}{245}\lambda^3,\qquad Z_+=Z_-+\frac{213}{245}\,\lambda^4e^{3\lambda}. \tag{A20}
$$

Define the relative error of the second-order potential by $\delta=w_{22}/w-1$. When $Z_->1$, as is the case at all three separations, Eq. (A20) implies

$$
-\ln Z_+\le\beta w\le-\ln Z_-,\qquad \frac{7\lambda^2}{5\ln Z_+}-1\le\delta\le\frac{7\lambda^2}{5\ln Z_-}-1. \tag{A21}
$$

At 400 K these expressions take the following values.

| $r$ (nm) | $\lambda$ | $\beta w_{22}$ | $-\ln Z_+$ | $-\ln Z_-$ | Range of $\delta$ (%) |
|---|---|---|---|---|---|
| 0.5 | 0.2083 | −0.06075 | −0.05935 | −0.05647 | 2.4 to 7.6 |
| 0.6 | 0.08371 | −0.009811 | −0.009647 | −0.009593 | 1.7 to 2.3 |
| 0.8 | 0.01987 | −5.525 × 10⁻⁴ | −5.502 × 10⁻⁴ | −5.501 × 10⁻⁴ | 0.42 to 0.45 |

The lower bound on $\delta$ is positive in each row, so the second-order formula overestimates the attraction of the two quadrupoles at these separations. The excess is less than a tenth even at contact. At $r_0$ the full angle-averaged potential of the quadrupole pair lies between −32.08 J/mol and −31.90 J/mol, against the second-order value of −32.63 J/mol.

## A.6 Solution (e): the second virial coefficient

For classical rigid molecules the molar second virial coefficient is

$$
B=2\pi N_A\int_0^\infty[1-Z(r)]\,r^2\,dr.
$$

Inside the hard core $Z=0$. With $\rho=r/\sigma$ this gives

$$
B=B_{\rm hs}\left[1-3\int_1^\infty(Z-1)\,\rho^2\,d\rho\right],\qquad B_{\rm hs}=\frac{2\pi}{3}N_A\sigma^3. \tag{A22}
$$

To second order, $Z-1=-\beta w^{(2)}$. Let $\lambda_\sigma$ and $\eta_\sigma$ be the values at contact, so that $\lambda=\lambda_\sigma\rho^{-5}$ and $\eta=\eta_\sigma\rho^{-2}$. The three terms of Eq. (A16) then vary as $\rho^{-n}$ with $n$ = 10, 14 and 18, and $\int_1^\infty\rho^{2-n}d\rho=1/(n-3)$. The electrostatic contribution $\Delta B=B-B_{\rm hs}$ is, to this order,

$$
\Delta B^{(2)}=-B_{\rm hs}\,\lambda_\sigma^2\left[\frac35+3\,\eta_\sigma^2+\frac{143}{9}\,\eta_\sigma^4\right]. \tag{A23}
$$

It is negative and proportional to $T^{-2}$. The data give $\lambda_\sigma$ = 0.2083, $\eta_\sigma$ = 0.100 and

$B_{\rm hs}$ = (2π/3) × (6.022 × 10²³ mol⁻¹) × (5.0 × 10⁻⁸ cm)³ = 157.7 cm³/mol.

The bracket in Eq. (A23) equals 0.6316, and hence

$\Delta B^{(2)}$ = −(157.7 cm³/mol) × (0.2083)² × 0.6316 = **−4.32 cm³/mol**.

The quadrupole–quadrupole term supplies −4.10 cm³/mol of this amount, and the terms containing the hexadecapole supply −0.216 cm³/mol. The second virial coefficient of the model at 400 K is, to second order, $B$ = 153.3 cm³/mol.

For $\Phi=0$, insert the bounds (A20) in Eq. (A22). The terms in $\lambda^3$ and $\lambda^4$ vary as $\rho^{-15}$ and $\rho^{-20}$, and $e^{3\lambda}\le e^{3\lambda_\sigma}$ throughout $\rho\ge1$. The lower bound on $Z$ gives an upper bound on $\Delta B$, and conversely:

$$
\Delta B_-\le\Delta B\le\Delta B_+,
$$

$$
\Delta B_+=-B_{\rm hs}\left[\frac35\lambda_\sigma^2-\frac{18}{245}\lambda_\sigma^3\right],\qquad
\Delta B_-=\Delta B_+-\frac3{17}\cdot\frac{213}{245}\,B_{\rm hs}\,\lambda_\sigma^4\,e^{3\lambda_\sigma}. \tag{A24}
$$

The electrostatic contribution for hard spheres with the assumed quadrupole, taken to all orders at 400 K, therefore lies between −4.09 cm³/mol and −4.00 cm³/mol. The second-order value, −4.10 cm³/mol, exceeds it in magnitude by between 0.48 % and 2.6 %.